# Image energy of a unit charge in a tetragonal BaTiO3 supercell

**Question.** A defect of charge $+e$ sits in a cubic supercell of tetragonal BaTiO$_3$ with side $L=20$ angstrom. The clamped relative permittivities are roughly $\varepsilon_a=2200$ along two cube axes and $\varepsilon_c=56$ along the polar axis. How large is the spurious energy from the periodic images, what sign does it have, and how does it change with cell size, charge and permittivity?

**Answer.**

## What is being estimated

Periodic boundary conditions turn one charge $q$ into a lattice of charges. A uniform background of density $-q/V$, with $V=L^3$, keeps each cell neutral. The image energy $E$ is the electrostatic energy per cell of this array minus the energy of the same charge alone in the infinite medium. The finite-size correction to be added to a computed energy is therefore $-E$.

The medium is taken as linear, with a permittivity that does not depend on wavelength. I call this the local model. "Clamped" means that the ions respond but the crystal does not strain.

In the medium, $\nabla\cdot(\varepsilon_0\boldsymbol{\varepsilon}\nabla\phi)=-\rho$. For the periodic array each Fourier component with $\mathbf G\neq0$ obeys

$$\phi_{\mathbf G}=\frac{q}{\varepsilon_0V}\,\frac{1}{\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G},\qquad \mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G=\varepsilon_aG_\parallel^2+\varepsilon_cG_z^2 ,$$

where $z$ is the polar axis and $G_\parallel$ is the length of the in-plane part. The $\mathbf G=0$ component is set to zero, so the potential averages to zero over the cell. The energy is $\tfrac12\int\rho\phi$. The uniform background contributes nothing to it, because it multiplies the average potential. What remains is $\tfrac12q\phi$ at the charge. For the isolated charge the sum becomes an integral, and

$$E=\frac{q^2}{2\varepsilon_0V}\left[\sum_{\mathbf G\ne0}\frac{1}{\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G}-V\!\int\!\frac{d^3G}{(2\pi)^3}\frac{1}{\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G}\right].\tag{1}$$

Each part diverges at large $G$, which is the self-energy of a point charge. The remedy is to spread the charge slightly within the plane, which multiplies both parts by the same factor $g(G_\parallel)$, and to let the spread go to zero at the end. The self-energy cancels and the interaction with the images and the background remains.

## The sheet term

Take first the terms with $G_\parallel=0$. Here $G_z=2\pi n/L$, and

$$\sum_{n\neq0}\frac{L^2}{4\pi^2n^2\varepsilon_c}=\frac{L^2}{4\pi^2\varepsilon_c}\cdot2\cdot\frac{\pi^2}{6}=\frac{L^2}{12\,\varepsilon_c}.$$

Multiplication by $q^2/(2\varepsilon_0L^3)$ gives

$$E_{\rm sheet}=\frac{q^2}{24\,\varepsilon_0\varepsilon_cL}=\frac{q^2}{8\pi\varepsilon_0L}\,\frac{\pi}{3\varepsilon_c}.\tag{2}$$

These terms describe the charge averaged over each plane normal to the polar axis: charged sheets a distance $L$ apart in the neutralizing background. Their field points along $z$, so only $\varepsilon_c$ screens it. A sheet lies at a potential of its own sign relative to the cell average, which makes the term positive.

## The in-plane term

For $G_\parallel\neq0$ the sum over $G_z$ can be done in closed form. Let $p=\sqrt{\varepsilon_a/\varepsilon_c}$ and $b=pG_\parallel L/2\pi$. Then

$$\varepsilon_aG_\parallel^2+\varepsilon_cG_z^2=\frac{4\pi^2\varepsilon_c}{L^2}\,(n^2+b^2).$$

With $\sum_n1/(n^2+b^2)=(\pi/b)\coth\pi b$ and $\varepsilon_cp=\sqrt{\varepsilon_a\varepsilon_c}$,

$$\sum_{G_z}\frac{1}{\varepsilon_aG_\parallel^2+\varepsilon_cG_z^2}=\frac{L^2}{4\pi^2\varepsilon_c}\,\frac{2\pi^2}{pG_\parallel L}\coth\frac{pG_\parallel L}{2}=\frac{L}{2\sqrt{\varepsilon_a\varepsilon_c}\,G_\parallel}\coth\frac{pG_\parallel L}{2}.\tag{3}$$

For the isolated charge the corresponding integral is

$$\int\frac{dG_z}{2\pi}\,\frac{1}{\varepsilon_aG_\parallel^2+\varepsilon_cG_z^2}=\frac{1}{2\sqrt{\varepsilon_a\varepsilon_c}\,G_\parallel}.$$

Write $\coth x=1+2/(e^{2x}-1)$ and keep the 1 for now. With $\mathbf G_\parallel=2\pi\mathbf m/L$, where $\mathbf m$ is a pair of integers, the sum and the integral acquire the same prefactor:

$$\frac{L^2}{4\pi\sqrt{\varepsilon_a\varepsilon_c}}\,C,\qquad C=\lim\left[\sum_{\mathbf m\neq0}\frac{g}{|\mathbf m|}-\int d^2m\,\frac{g}{|\mathbf m|}\right].$$

To find $C$, choose $g=e^{-\pi tm^2}$ with $t\to0$. The integral is $2\pi\int_0^\infty e^{-\pi tm^2}dm=\pi/\sqrt t$. For the sum, define $Z(s)=\sum_{\mathbf m\ne0}|\mathbf m|^{-2s}$. The number of ways to write $n$ as a sum of two squares is $4\sum_{d|n}\chi(d)$, where $\chi(d)$ is $1$, $0$, $-1$, $0$ for $d=1,2,3,4$ and repeats. Writing $n=dk$ factorizes the series:

$$Z(s)=4\sum_{k}k^{-s}\sum_d\chi(d)d^{-s}=4\,\zeta(s)\,\beta(s).$$

The Mellin form of the exponential, $e^{-u}=\frac{1}{2\pi i}\int\Gamma(w)u^{-w}dw$, then gives

$$\sum_{\mathbf m\neq0}\frac{e^{-\pi tm^2}}{|\mathbf m|}=\frac{1}{2\pi i}\int\Gamma(w)(\pi t)^{-w}Z(w+\tfrac12)\,dw ,$$

with the contour to the right of $w=\tfrac12$. Moving it left picks up two poles. At $w=\tfrac12$, $Z$ has residue $4\beta(1)=\pi$, and the contribution is $\Gamma(\tfrac12)(\pi t)^{-1/2}\pi=\pi/\sqrt t$, which cancels the integral. At $w=0$ the contribution is $Z(\tfrac12)$. The rest vanishes with $t$, so

$$C=4\,\zeta(\tfrac12)\,\beta(\tfrac12)=-3.900265.$$

A direct damped sum minus its integral gives $-3.9002$.

## The result

Together with (2), and with the second part of the hyperbolic cotangent restored,

$$E=\frac{q^2}{8\pi\varepsilon_0L}\left[\frac{\pi}{3\varepsilon_c}+\frac{C}{\sqrt{\varepsilon_a\varepsilon_c}}+\frac{1}{\sqrt{\varepsilon_a\varepsilon_c}}\sum_{\mathbf m\neq0}\frac{2}{|\mathbf m|\,(e^{2\pi p|\mathbf m|}-1)}\right].\tag{4}$$

Nothing has been expanded in $p$, so (4) also covers the isotropic medium. At $p=1$ and unit permittivity the bracket is $-2.837297$, the constant of a simple cubic array of point charges. For large $p$ the last sum is of order $e^{-2\pi p}$ and can be dropped.

For the stated cell, $p=\sqrt{39.29}=6.268$ and $\sqrt{\varepsilon_a\varepsilon_c}=351.0$. The prefactor is $14.3996/(2\times20)=0.3600$ eV, or 360.0 meV. The two terms are

$$360.0\times\frac{\pi}{3\times56}=6.73\ \text{meV},\qquad -360.0\times\frac{3.9003}{351.0}=-4.00\ \text{meV},$$

and the image energy is

$$E\approx+2.7\ \text{meV}.$$

The remainder is below $10^{-16}$ meV. Evaluating definition (1) numerically, with a cutoff that is extrapolated away, gives the same 2.732 meV. The two routes were also tested against each other for four other pairs of permittivities, and the largest difference in all five cases was $3.4\times10^{-11}$ meV.

## Why the sign is positive

In vacuum the same cell has $E=-1.02$ eV. Dividing that by a single average permittivity can only give a negative number: $-1.58$ meV with the geometric mean of 647, and $-6.39$ meV with the harmonic mean of 160. The anisotropic result is of similar size but has the opposite sign, so here no positive scalar permittivity can stand in for the tensor.

Equation (4) shows where the sign changes. Without the remainder, $E=0$ when $\pi/(3\varepsilon_c)=|C|/(p\,\varepsilon_c)$, that is

$$p=\frac{3|C|}{\pi},\qquad \frac{\varepsilon_a}{\varepsilon_c}=13.87 .$$

The rough BaTiO$_3$ ratio of 39 lies well above this. Definition (1) was tested on both sides, and is negative at a ratio of 12 and positive at 16.

## How it scales

**Charge and size.** In the local model $E\propto q^2/L$. A charge of $2e$ in the same cell gives 10.9 meV.

**Permittivity.** Multiplying both permittivities by a common factor divides $E$ by that factor. Changing them separately is less simple. Differentiating the two terms gives

$$\frac{\partial E}{\partial\ln\varepsilon_a}=\tfrac12(4.00)=2.0\ \text{meV},\qquad \frac{\partial E}{\partial\ln\varepsilon_c}=-6.73+\tfrac12(4.00)=-4.7\ \text{meV}.$$

The smaller permittivity matters more. With $\varepsilon_a$ held fixed, changing $\varepsilon_c$ by $-20$ or $+20$ percent gives 3.94 or 1.96 meV. With $\varepsilon_c$ held fixed, the same changes of $\varepsilon_a$ give 2.26 or 3.08 meV. A larger $\varepsilon_a$ thus raises the energy. As $\varepsilon_a\to\infty$ at fixed $\varepsilon_c$, the negative term vanishes and $E$ tends to the sheet value of 6.73 meV. A very large in-plane permittivity does not by itself remove the image energy.

**Cell shape.** Let the cell have a square base of side $a$ and height $H$ along the polar axis. The sheet sum becomes $H^2/(12\varepsilon_c)$ with $V=a^2H$. In (3) the factor $L$ becomes $H$, which cancels against the $H$ in $V$. Hence, when $pH/a$ is large enough to drop the remainder,

$$E=\frac{q^2}{8\pi\varepsilon_0a}\left[\frac{\pi}{3\varepsilon_c}\frac Ha+\frac{C}{\sqrt{\varepsilon_a\varepsilon_c}}\right].$$

Stretching the cell by one percent along the polar axis at fixed base adds one percent of the sheet term, about 0.07 meV. A slight tetragonal distortion of the supercell is therefore unimportant here. In the local model $E$ vanishes for a flattened cell with $H/a=\sqrt{13.87/39.29}\approx0.59$.

## Does the medium respond so strongly over 20 angstrom?

The large permittivities belong to slowly varying fields. A soft polar mode stiffens at short wavelength, because neighbouring cells resist being polarized differently. A simple model adds a gradient energy to the polarization. The inverse susceptibility $1/\chi_i$ then becomes $1/\chi_i+\lambda^2G^2$, where $\lambda$ is a stiffness length, and

$$\varepsilon_i(G)=\varepsilon_\infty+\frac{\chi_i}{1+\lambda^2\chi_iG^2},\qquad \chi_i=\varepsilon_i-\varepsilon_\infty .\tag{5}$$

Here $\varepsilon_\infty\approx5.5$ is a rough electronic permittivity. The in-plane correlation length is $\xi_a=\lambda\sqrt{\chi_a}$. Using (5) in definition (1) for the 20 angstrom cell gives:

| $\lambda$ (angstrom) | $\xi_a$ (angstrom) | $E$ (meV) |
|---:|---:|---:|
| 0 | 0 | 2.73 |
| 0.1 | 4.7 | 1.09 |
| 0.2 | 9.4 | −0.45 |
| 0.3 | 14.1 | −1.93 |

The values of $\lambda$ are round model parameters, not fitted to BaTiO$_3$. The model also takes the stiffness to be the same for all directions of $\mathbf G$ and of the polarization, which a real crystal need not obey. Over this range the magnitude stays below 3 meV, but the sign changes. This is not a bound: within (5) a larger stiffness length makes the energy more negative, about $-5.0$ meV at $\lambda=0.5$ angstrom and $-8.5$ meV at 0.7 angstrom. That trend belongs to the isotropic stiffness. A stiffness that depends on direction may give a different size or sign, and its effect is not evaluated here. The positive sign is a property of the local model, and at 20 angstrom it cannot be claimed for the material without knowing the dispersion.

In larger cells the local result returns, and the rate can be derived. For small $G$, (5) gives $\varepsilon_i(G)\approx\varepsilon_i-\lambda^2\chi_i^2G^2$, so

$$\frac{1}{\mathbf G\cdot\boldsymbol\varepsilon(G)\cdot\mathbf G}\approx\frac{1}{\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G}+\lambda^2\,\frac{G^2\sum_i\chi_i^2G_i^2}{(\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G)^2}.$$

The last term depends on the direction of $\mathbf G$ but not on its length. Its sum minus integral in (1) is then a number independent of $L$, and the prefactor $1/V$ leaves a correction proportional to $1/L^3$. At $\lambda=0.3$ angstrom, the corrections at 6400 and 12800 angstrom have a ratio of 7.98, against 8 for this law.

Anisotropy delays the onset. The in-plane and axial parts of $\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G$ are equal when $G_z=pG_\parallel$. With the smallest in-plane value $2\pi/L$, this means $G_z=2\pi p/L$. The expansion requires $\xi_aG_z\ll1$, or

$$L\gg2\pi p\,\xi_a\approx550\ \text{angstrom}\quad\text{for }\lambda=0.3\ \text{angstrom}.$$

This is the condition for the $1/L^3$ law, under which the gap relative to the local value falls by a factor of four when $L$ doubles. The computed energy lies below the local value by 89 percent of that value at 40 angstrom, 44.5 percent at 80, 5.5 percent at 400 and 1.7 percent at 800. The gap thus falls by a factor of only 2.0 from 40 to 80 angstrom and about 3.2 from 400 to 800, so the law is still being approached there. The energy is $-1.93$, $0.15$ and $0.38$ meV at 20, 40 and 80 angstrom, so in this case a $1/L$ fit to such cells would be misleading.

## Relation to the real material and to a real calculation

The permittivities used are rough room-temperature values for tetragonal BaTiO$_3$, and a cell of about 20 angstrom contains roughly five unit cells along each edge. Several assumptions deserve a separate look.

*Relaxed ions.* If the ions are held fixed, only the electronic permittivity screens. With $\varepsilon_\infty=5.5$ in all directions, the image energy is $-186$ meV. The estimate of a few meV applies only when the ions have relaxed around the charge, and the correction must use the permittivity that matches the calculation.

*Temperature.* A static calculation at zero temperature need not reproduce $\varepsilon_a=2200$. The tetragonal structure may be unstable there against in-plane polarization, in which case a linear permittivity is not defined for it.

*Strain.* Fixed lattice vectors forbid a uniform strain, but relaxed atoms can still strain the crystal non-uniformly within the cell. Through the piezoelectric effect this adds screening that the clamped values omit. Rough estimates with two different sets of room-temperature elastic and piezoelectric constants lower the local image energy by about 12 and 38 percent, to 2.4 and 1.7 meV. These add to $\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G$ the term $\boldsymbol\gamma\cdot\Gamma^{-1}\boldsymbol\gamma/\varepsilon_0$, with $\Gamma_{ik}=c_{ijkl}G_jG_l$ and $\gamma_i=e_{kij}G_kG_j$. The first set is $(c_{11},c_{12},c_{13},c_{33},c_{44},c_{66})=(275,179,152,165,54.3,113)$ GPa with $(e_{31},e_{33},e_{15})=(-2.69,3.65,21.3)$ C/m$^2$, and the second is $(222,108,111,151,61,134)$ GPa with $(-0.7,6.7,34.2)$ C/m$^2$. The effect is thus not negligible beside the value found above, and its size depends strongly on the constants used.

*Linearity.* For an isolated charge, in the plane through it, the local model gives $\phi=q/(4\pi\varepsilon_0\sqrt{\varepsilon_a\varepsilon_c}\,r)$, since $1/(2G_\parallel)$ is the two-dimensional transform of $1/(4\pi r)$. At $r=10$ angstrom the field is

$$\frac{14.3996}{351.0\times10^2}=4.1\times10^{-4}\ \text{V/angstrom}=0.041\ \text{MV/cm}.$$

It would induce a polarization of 8.0 uC/cm$^2$, about 0.31 of a rough spontaneous value of 26 uC/cm$^2$. Because the field falls as $1/r^2$, the two would be equal near 5.5 angstrom. In the supercell the images change this field near the cell boundary: at 10 angstrom towards the nearest in-plane image it vanishes by symmetry. Closer in, the charge's own field dominates. These distances belong to the local model. With the dispersion (5) the polarization near the charge is weaker: for $\lambda=0.1$ to 0.3 angstrom it reaches the spontaneous value only within about 3 angstrom, which is less than one unit cell. Linear response is therefore doubtful close to the defect, but how far out depends on the dispersion, and the effect on $E$ is not determined by this estimate.

For scale, the thermal energy at 300 K is 25.9 meV, about ten times the local image energy. For a singly charged, relaxed defect in this cell, the image term is thus small compared with the thermal energy for the parameters tabulated above. A stronger or direction-dependent dispersion could make it larger. Potential alignment, elastic interaction between images and the overlap of defect states are separate finite-size errors, and a small $E$ says nothing about them. The main values are in the numerical output below.

## Computed results

```
cell side: 20.0 angstrom
permittivity eps_a, eps_c: 2200, 56
ratio eps_a/eps_c: 39.29
p = sqrt(ratio): 6.268
sqrt(eps_a eps_c): 351.0
e^2/(4 pi eps0): 14.3996 eV angstrom
square-lattice constant C: -3.900265
C from damped sum: -3.9002
cubic constant from formula at p=1: -2.837297
sheet term: 6.732 meV
square-lattice term: -4.000 meV
exponential remainder: 6.5e-17 meV
image energy, formula: 2.732 meV
image energy, definition: 2.732 meV
largest formula-definition gap, 5 cases: 3.4e-11 meV
permittivity ratio of zero energy: 13.87
image energy for charge 2e: 10.93 meV
vacuum image energy: -1.0214 eV
geometric mean permittivity: 647.2
isotropic energy, geometric mean: -1.58 meV
harmonic mean permittivity: 159.9
isotropic energy, harmonic mean: -6.39 meV
energy with eps_a times 0.8: 2.26 meV
energy with eps_c times 0.8: 3.94 meV
energy with eps_a times 1.2: 3.08 meV
energy with eps_c times 1.2: 1.96 meV
thermal energy at 300 K: 25.9 meV
electronic permittivity (rough): 5.5
image energy with frozen ions: -186 meV
dispersion lambda 0.1 angstrom, in-plane length 4.7 angstrom: 1.09 meV
dispersion lambda 0.2 angstrom, in-plane length 9.4 angstrom: -0.45 meV
dispersion lambda 0.3 angstrom, in-plane length 14.1 angstrom: -1.93 meV
shift on wider cutoff, lambda 0.3: -5.9e-05 meV
shift on finer quadrature, lambda 0.3: -1.4e-12 meV
cell 40 angstrom, lambda 0.3: 0.1496 meV, local 1.3658 meV, gap 89.0 %
cell 80 angstrom, lambda 0.3: 0.3792 meV, local 0.6829 meV, gap 44.5 %
cell 400 angstrom, lambda 0.3: 0.1291 meV, local 0.1366 meV, gap 5.5 %
cell 800 angstrom, lambda 0.3: 0.0671 meV, local 0.0683 meV, gap 1.7 %
cell 1600 angstrom, lambda 0.3: 0.0340 meV, local 0.0341 meV, gap 0.5 %
dispersion correction, 6400 over 12800 angstrom: 7.98
in-plane field at 10 angstrom: 0.0410 MV/cm
induced polarization there: 8.0 uC/cm2
spontaneous polarization (rough): 26 uC/cm2
induced/spontaneous: 0.31
```
